# Brooks's Effective Screening Density in Partly Ionised, Compensated n-Type Semiconductors: verification in Python

```python
# Result under test: static screening in a partly ionised, compensated n-type
# semiconductor is governed by the effective density
#   n_eff = n + (n + NA) * (1 - (n + NA)/ND),   q^2 = e^2 n_eff/(eps kB T).
# n: free electrons, ND: donors, NA: acceptors (cm^-3), p: ionised donor fraction,
# mu: chemical potential from the band edge (eV), w: electron potential energy / kT,
# A = e^2/(4 pi eps) in eV nm, length = 1/q in nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
from scipy.special import gammaln, spherical_jn, spherical_yn

KB = sc.k / sc.e
EPS_R = 11.7
M_LONG, M_TRANS, VALLEYS = 0.98, 0.19, 6
M_DOS = (M_LONG * M_TRANS**2) ** (1 / 3)
LEVELS = [(2, 0.045), (6, 0.034), (4, 0.033)]   # (degeneracy, binding energy in eV)
A = sc.e / (4 * np.pi * sc.epsilon_0 * EPS_R) * 1e9
T0, ND0, NA0 = 60.0, 1e15, 2e14
PER_NM3 = 1e-21                                 # cm^-3 to nm^-3

nodes, weights = np.polynomial.legendre.leggauss(100)
nodes, weights = 4 * (nodes + 1), 4 * weights   # interval 0..8


def band_states(T):
    """Effective density of states of all valleys, cm^-3."""
    x = M_DOS * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2)
    return 2 * VALLEYS * x**1.5 * 1e-6


def fermi_density(mu, T):
    """Free electrons from the Fermi-Dirac integral, energy/kT = t^2."""
    f = 1 / (np.exp(nodes**2 - mu / (KB * T)) + 1)
    return band_states(T) * 4 / np.sqrt(np.pi) * np.sum(weights * nodes**2 * f)


def ionised_fraction(mu, T, levels=LEVELS):
    """Probability of an empty donor from its Gibbs sum."""
    return 1 / (1 + sum(g * np.exp((mu + eb) / (KB * T)) for g, eb in levels))


def free_density(T, ND, NA, levels=LEVELS):
    """Positive root of the non-degenerate neutrality equation."""
    K = band_states(T) / sum(g * np.exp(eb / (KB * T)) for g, eb in levels)
    return 2 * K * (ND - NA) / (NA + K + np.sqrt((NA + K)**2 + 4 * K * (ND - NA)))


def effective_density(n, ND, NA):
    return n + (n + NA) * (1 - (n + NA) / ND)


def screening_length(density, T):
    return np.sqrt(KB * T / (4 * np.pi * A * density * PER_NM3))


# Response differentiated from the statistical definitions
worst_response = 0.0
for T, ND, NA in [(12, 1e15, 2e14), (30, 1e15, 1e13), (60, 1e15, 2e14),
                  (80, 1e16, 5e15), (100, 1e16, 1e15), (300, 1e15, 2e14)]:
    kT = KB * T
    mu = brentq(lambda m: fermi_density(m, T) + NA - ND * ionised_fraction(m, T),
                -0.5, 0.0, xtol=1e-14)
    step = 1e-3 * kT

    def bound_and_free(m):
        return fermi_density(m, T) - ND * ionised_fraction(m, T)
    response = kT * (bound_and_free(mu + step) - bound_and_free(mu - step)) / (2 * step)
    n_closed = free_density(T, ND, NA)
    assert abs(n_closed / fermi_density(mu, T) - 1) < 2e-3
    error = abs(effective_density(n_closed, ND, NA) / response - 1)
    worst_response = max(worst_response, error)
assert worst_response < 2e-3                    # room for small band degeneracy
cold = effective_density(free_density(12, ND0, NA0), ND0, NA0)
cold_limit = NA0 * (1 - NA0 / ND0)
assert abs(cold / cold_limit - 1) < 1e-3
n_weak = free_density(25, 1e15, 1.0)            # almost no acceptors, freeze-out
assert abs(effective_density(n_weak, 1e15, 1.0) / n_weak - 2) < 0.02

# Example state
kT0 = KB * T0
n0 = free_density(T0, ND0, NA0)
p0 = (n0 + NA0) / ND0
neff0 = effective_density(n0, ND0, NA0)
len_eff, len_free = screening_length(neff0, T0), screening_length(n0, T0)
mu0 = kT0 * np.log(n0 / band_states(T0))

# Redistribution alone: fixed number of bound electrons on two groups of sites
sites = 2000
bound = int(round(2 * sites * (1 - p0)))
j = np.arange(max(0, bound - sites), min(sites, bound) + 1)
log_ways = -(gammaln(j + 1) + gammaln(sites - j + 1)
             + gammaln(bound - j + 1) + gammaln(sites - bound + j + 1))


def mean_on_first(energy_difference):
    """Mean electron number on group one, raised by this energy / kT."""
    logs = log_ways - j * energy_difference
    prob = np.exp(logs - logs.max())
    return np.sum(j * prob) / np.sum(prob)


d = 0.01
moved = (mean_on_first(-d) - mean_on_first(d)) / (2 * d)
site_response = 2 * moved / sites               # each group is shifted by half of d
assert abs(site_response / (p0 * (1 - p0)) - 1) < 1e-3


def far_field(gamma, density, donors_move):
    """Nonlinear Poisson equation around a fixed negative point charge.
    Radius x in units of the length belonging to 'density'; w = gamma*v/x.
    Returns v*exp(x) at x = 4, which is 1 for linear screening."""
    def rhs(x, y):
        w = np.maximum(gamma * y[0] / x, -50)
        source = n0 * (1 - np.exp(-w))
        if donors_move:
            source = source + ND0 * (ionised_fraction(mu0 - w * kT0, T0)
                                     - ionised_fraction(mu0, T0))
        return np.vstack([y[1], x * source / (gamma * density)])
    x = np.linspace(0.01, np.sqrt(12), 400)**2
    guess = np.vstack([np.exp(-x), -np.exp(-x)])
    sol = solve_bvp(rhs, lambda ya, yb: np.array([ya[0] - np.exp(-x[0]), yb[0]]),
                    x, guess, tol=1e-6, max_nodes=20000)
    assert sol.success
    return sol.sol(4.0)[0] * np.exp(4.0)


tiny_moving = far_field(1e-3, neff0, True)
tiny_frozen = far_field(1e-3, n0, False)
assert abs(tiny_moving - 1) < 5e-3 and abs(tiny_frozen - 1) < 5e-3
assert abs(far_field(1e-3, n0, True) - 1) > 0.3  # wrong length must be noticed
gamma0 = A / (len_eff * kT0)
real_charge = far_field(gamma0, neff0, True)

# Transport cross-section of one fixed charge at energy 3 kT
E0 = 3 * kT0


def wave_number(mass):
    return np.sqrt(2 * mass * sc.m_e * E0 * sc.e) / sc.hbar * 1e-9


def born_sigma(length, mass=M_DOS):
    b = 4 * (wave_number(mass) * length)**2
    return np.pi / 2 * (A / E0)**2 * (np.log(1 + b) - b / (1 + b))


def phase_sigma(strength, length, h=0.1, lmax=320):
    """Partial waves by ratio Numerov; strength > 0 repels electrons."""
    k = wave_number(M_DOS)
    coupling = strength * k**2 * A / E0         # 2 m A / hbar^2
    l = np.arange(lmax + 1)
    centrifugal = l * (l + 1.0)
    last = int(10 * length / h)

    def t_of(i):
        r = i * h
        return h**2 / 12 * (centrifugal / r**2
                            + coupling * np.exp(-r / length) / r - k**2)
    inverse = np.zeros(lmax + 1)
    for i in range(1, last + 1):
        t = t_of(i)
        ratio = (2 + 10 * t) / (1 - t) - inverse
        inverse = 1 / ratio
    psi_ratio = ratio * (1 - t) / (1 - t_of(last + 1))
    x1, x2 = k * last * h, k * (last + 1) * h
    j1, j2 = x1 * spherical_jn(l, x1), x2 * spherical_jn(l, x2)
    y1, y2 = x1 * spherical_yn(l, x1), x2 * spherical_yn(l, x2)
    delta = np.arctan((j2 - psi_ratio * j1) / (y2 - psi_ratio * y1))
    return 4 * np.pi / k**2 * np.sum((l[:-1] + 1) * np.sin(delta[:-1] - delta[1:])**2)


weak = 0.02
weak_sigma = (phase_sigma(weak, len_eff) + phase_sigma(-weak, len_eff)) / (2 * weak**2)
assert abs(weak_sigma / born_sigma(len_eff) - 1) < 0.01
born_eff, born_free = born_sigma(len_eff), born_sigma(len_free)
full_eff, full_free = phase_sigma(1, len_eff), phase_sigma(1, len_free)

# Sizes of neglected effects
mu_fd = brentq(lambda m: fermi_density(m, T0) + NA0 - ND0 * ionised_fraction(m, T0),
               -0.5, 0.0, xtol=1e-14)
s = 1e-3 * kT0
band_factor = (kT0 * (fermi_density(mu_fd + s, T0) - fermi_density(mu_fd - s, T0))
               / (2 * s * fermi_density(mu_fd, T0)))
n_ground = free_density(T0, ND0, NA0, LEVELS[:1])
neff_ground = effective_density(n_ground, ND0, NA0)
donors_in_sphere = 4 * np.pi / 3 * len_eff**3 * ND0 * PER_NM3
thermal_wave = sc.h / np.sqrt(2 * np.pi * M_DOS * sc.m_e * sc.k * T0) * 1e9
ions = n0 + 2 * NA0
square = quad(lambda x: 4 * np.pi * A**2 * len_eff * np.exp(-2 * x), 0, 30)[0]
spread = np.sqrt(ions * PER_NM3 * square)
assert abs(spread**2 / (2 * np.pi * ions * PER_NM3 * A**2 * len_eff) - 1) < 1e-6
gx, gw = np.polynomial.hermite.hermgauss(40)
shifts, gw = np.sqrt(2) * spread * gx, gw / np.sqrt(np.pi)


def disorder_free(m):
    return np.sum(gw * band_states(T0) * np.exp((m - shifts) / kT0))


def disorder_ionised(m):
    return ND0 * np.sum(gw * ionised_fraction(m - shifts, T0))


mu_dis = brentq(lambda m: disorder_free(m) + NA0 - disorder_ionised(m), -0.3, 0.0,
                xtol=1e-14)
n_dis = disorder_free(mu_dis)
donor_dis = -kT0 * (disorder_ionised(mu_dis + s) - disorder_ionised(mu_dis - s)) / (2 * s)

print("INPUTS (rough typical values for Si:P)")
print(f"temperature {T0:.0f} K, kT = {kT0*1e3:.3f} meV")
print(f"donors ND = {ND0:.2e} cm^-3, acceptors NA = {NA0:.2e} cm^-3")
print(f"relative permittivity {EPS_R}, valleys {VALLEYS}")
print(f"masses: long. {M_LONG}, trans. {M_TRANS}, dos per valley {M_DOS:.4f} m_e")
for g, eb in LEVELS:
    print(f"donor level: degeneracy {g}, binding energy {eb*1e3:.0f} meV")
print("SCREENING")
print(f"band density of states Nc = {band_states(T0):.3e} cm^-3")
Z0 = sum(g * np.exp(eb / kT0) for g, eb in LEVELS)
print(f"bound-state sum Z = {Z0:.4e}, Nc/Z = {band_states(T0)/Z0:.3e} cm^-3")
print(f"free electrons n = {n0:.3e} cm^-3")
print(f"ionised donors = {n0+NA0:.3e} cm^-3, fraction p = {p0:.4f}")
print(f"donor redistribution term = {neff0-n0:.3e} cm^-3")
print(f"effective density = {neff0:.3e} cm^-3, ratio to n = {neff0/n0:.3f}")
print(f"screening length, donors moving = {len_eff:.1f} nm")
print(f"screening length, donors frozen = {len_free:.1f} nm")
print(f"zero-temperature limit of formula = {cold_limit:.2e} cm^-3")
print("TABLE: T (K), n (cm^-3), n_eff (cm^-3), length (nm), A/(length kT)")
for T in (30, 60, 100, 300):
    n = free_density(T, ND0, NA0)
    ne = effective_density(n, ND0, NA0)
    L = screening_length(ne, T)
    print(f"{T:4d}  {n:.3e}  {ne:.3e}  {L:.1f}  {A/(L*KB*T):.3f}")
print("TESTS")
print(f"largest relative error of response formula = {worst_response:.1e}")
print(f"fixed-number site response = {site_response:.5f}, p(1-p) = {p0*(1-p0):.5f}")
print(f"tiny-charge far field / linear: moving {tiny_moving:.4f}, frozen {tiny_frozen:.4f}")
print(f"weak-coupling phase-shift / Born = {weak_sigma/born_sigma(len_eff):.4f}")
print("ONE ACCEPTOR, electron energy 3 kT")
print(f"A = {A:.4f} eV nm, energy = {E0*1e3:.2f} meV, k = {wave_number(M_DOS):.4f} nm^-1")
print(f"b = 4k^2/q^2: moving {4*(wave_number(M_DOS)*len_eff)**2:.0f}, "
      f"frozen {4*(wave_number(M_DOS)*len_free)**2:.0f}")
print(f"Born cross-section: moving {born_eff:.1f} nm^2, frozen {born_free:.1f} nm^2")
print(f"phase-shift cross-section: moving {full_eff:.1f} nm^2, frozen {full_free:.1f} nm^2")
print(f"moving/frozen ratio: Born {born_eff/born_free:.4f}, phases {full_eff/full_free:.4f}")
print("NEGLECTED EFFECTS")
print(f"band degeneracy: (kT/n) dn/dmu = {band_factor:.6f}")
print(f"ground donor level only: n = {n_ground:.3e}, n_eff = {neff_ground:.3e} cm^-3")
print(f"acceptor strength A/(length kT) = {gamma0:.3f}, A/kT = {A/kT0:.1f} nm")
print(f"nonlinear far field / linear, real acceptor = {real_charge:.4f}")
print(f"donors in sphere of one screening length = {donors_in_sphere:.2f}")
print(f"donor spacing ND^(-1/3) = {(ND0*PER_NM3)**(-1/3):.1f} nm")
print(f"thermal wavelength = {thermal_wave:.1f} nm")
print(f"ionised centres n+2NA = {ions:.3e} cm^-3")
print(f"rms donor-level disorder = {spread*1e3:.2f} meV")
print(f"with disorder: n = {n_dis:.3e}, donor term = {donor_dis:.3e} cm^-3")
print(f"with disorder: n_eff = {n_dis+donor_dis:.3e} cm^-3")
for name, mass in (("transverse", M_TRANS), ("longitudinal", M_LONG)):
    r = born_sigma(len_eff, mass) / born_sigma(len_free, mass)
    print(f"Born moving/frozen ratio with {name} mass = {r:.4f}")
print("no test failed")
```

Running it gives:

```
INPUTS (rough typical values for Si:P)
temperature 60 K, kT = 5.170 meV
donors ND = 1.00e+15 cm^-3, acceptors NA = 2.00e+14 cm^-3
relative permittivity 11.7, valleys 6
masses: long. 0.98, trans. 0.19, dos per valley 0.3283 m_e
donor level: degeneracy 2, binding energy 45 meV
donor level: degeneracy 6, binding energy 34 meV
donor level: degeneracy 4, binding energy 33 meV
SCREENING
band density of states Nc = 2.533e+18 cm^-3
bound-state sum Z = 1.8718e+04, Nc/Z = 1.353e+14 cm^-3
free electrons n = 2.016e+14 cm^-3
ionised donors = 4.016e+14 cm^-3, fraction p = 0.4016
donor redistribution term = 2.403e+14 cm^-3
effective density = 4.419e+14 cm^-3, ratio to n = 2.192
screening length, donors moving = 87.0 nm
screening length, donors frozen = 128.8 nm
zero-temperature limit of formula = 1.60e+14 cm^-3
TABLE: T (K), n (cm^-3), n_eff (cm^-3), length (nm), A/(length kT)
  30  4.648e+10  1.601e+14  102.2  0.466
  60  2.016e+14  4.419e+14  87.0  0.274
 100  7.000e+14  7.900e+14  84.0  0.170
 300  7.986e+14  8.000e+14  144.5  0.033
TESTS
largest relative error of response formula = 2.6e-04
fixed-number site response = 0.24036, p(1-p) = 0.24032
tiny-charge far field / linear: moving 1.0001, frozen 1.0003
weak-coupling phase-shift / Born = 0.9996
ONE ACCEPTOR, electron energy 3 kT
A = 0.1231 eV nm, energy = 15.51 meV, k = 0.3656 nm^-1
b = 4k^2/q^2: moving 4044, frozen 8864
Born cross-section: moving 722.5 nm^2, frozen 800.0 nm^2
phase-shift cross-section: moving 499.4 nm^2, frozen 580.6 nm^2
moving/frozen ratio: Born 0.9030, phases 0.8602
NEGLECTED EFFECTS
band degeneracy: (kT/n) dn/dmu = 0.999972
ground donor level only: n = 2.534e+14, n_eff = 5.013e+14 cm^-3
acceptor strength A/(length kT) = 0.274, A/kT = 23.8 nm
nonlinear far field / linear, real acceptor = 1.0241
donors in sphere of one screening length = 2.76
donor spacing ND^(-1/3) = 100.0 nm
thermal wavelength = 16.8 nm
ionised centres n+2NA = 6.016e+14 cm^-3
rms donor-level disorder = 2.23 meV
with disorder: n = 2.137e+14, donor term = 2.325e+14 cm^-3
with disorder: n_eff = 4.462e+14 cm^-3
Born moving/frozen ratio with transverse mass = 0.8960
Born moving/frozen ratio with longitudinal mass = 0.9146
no test failed
```
